# KAK decomposition of two-qubit gates and the minimal CNOT count: a program that tests the result

```python
# RESULT UNDER TEST
# Any two-qubit gate U equals exp(i alpha) (A1 x A2) N(a,b,c) (B1 x B2), with
# N(a,b,c) = exp(i(a XX + b YY + c ZZ)) and pi/4 >= a >= b >= |c|
# (c >= 0 if a = pi/4).  The least number of CNOTs is 0 at (0,0,0), 1 at
# (pi/4,0,0), 2 elsewhere on c = 0, and 3 for c != 0.
# Q: magic basis (columns);  m = M^T M with M = Q^dagger U Q;
# G1, G2: Makhlin invariants.  First qubit = left tensor factor.
# All angles are in radians, all quantities are dimensionless.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize

rng = np.random.default_rng(7)
PI = np.pi
I2 = np.eye(2, dtype=complex)
X = np.array([[0, 1], [1, 0]], dtype=complex)
Y = np.array([[0, -1j], [1j, 0]])
Z = np.diag([1, -1]).astype(complex)
HAD = (X + Z) / np.sqrt(2)
S = np.diag([1, 1j])
PAULI = [X, Y, Z]


def tensor(A, B):
    return (A[:, None, :, None] * B[None, :, None, :]).reshape(4, 4)


PAIR = [tensor(s, s) for s in PAULI]
C12 = np.array([[1, 0, 0, 0], [0, 1, 0, 0], [0, 0, 0, 1], [0, 0, 1, 0]], dtype=complex)
C21 = np.array([[1, 0, 0, 0], [0, 0, 0, 1], [0, 0, 1, 0], [0, 1, 0, 0]], dtype=complex)
Q = np.array([[1, 0, 0, 1j], [0, 1j, 1, 0], [0, 1j, -1, 0], [1, 0, 0, -1j]]) / np.sqrt(2)
QD = Q.conj().T


def rot(sigma, t):
    return np.cos(t) * I2 + 1j * np.sin(t) * sigma


def canonical(v):
    return expm(1j * sum(x * s for x, s in zip(v, PAIR)))


def haar(n):
    g = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(g)
    return q * (np.diag(r) / abs(np.diag(r)))


def random_local():
    return tensor(haar(2), haar(2))


def split_local(K):
    """K = exp(i phase) A x B, A and B in SU(2); also second singular value."""
    T = K.reshape(2, 2, 2, 2).transpose(0, 2, 1, 3).reshape(4, 4)
    u, s, vh = np.linalg.svd(T)
    A = u[:, 0].reshape(2, 2) * np.sqrt(2)
    B = vh[0].reshape(2, 2) * np.sqrt(2)
    A = A / np.sqrt(np.linalg.det(A))
    B = B / np.sqrt(np.linalg.det(B))
    return np.angle(np.vdot(tensor(A, B), K)), A, B, s[1]


GRID = PI * np.arange(13) / 13


def diagonalise(m, angles=GRID):
    """Real orthogonal P making P^T m P diagonal, with the residual."""
    best_P, best_off = None, np.inf
    for t in angles:
        P = np.linalg.eigh(np.cos(t) * m.real + np.sin(t) * m.imag)[1]
        D = P.T @ m @ P
        off = np.linalg.norm(D - np.diag(np.diag(D)))
        if off < best_off:
            best_P, best_off = P, off
    return best_P, best_off


def to_chamber(v, left, right):
    """Move the coordinates into the chamber, keeping left N(v) right fixed."""
    v = np.array(v, dtype=float)

    def flip(j, k, left, right):
        W = tensor(PAULI[3 - j - k], I2)
        v[j], v[k] = -v[j], -v[k]
        return left @ W, W @ right

    for k in range(3):
        n = int(np.round(v[k] / (PI / 2)))
        v[k] -= n * PI / 2
        right = np.linalg.matrix_power(1j * PAIR[k], n % 4) @ right
    for j, k in ((0, 1), (1, 2), (0, 1)):
        if abs(v[j]) < abs(v[k]):
            g = (PAULI[j] + PAULI[k]) / np.sqrt(2)
            G = tensor(g, g)
            v[j], v[k] = v[k], v[j]
            left, right = left @ G, G @ right
    if v[0] < 0:
        left, right = flip(0, 2, left, right)
    if v[1] < 0:
        left, right = flip(1, 2, left, right)
    if v[0] > PI / 4 - 1e-9 and v[2] < 0:
        v[0] -= PI / 2
        right = 1j * PAIR[0] @ right
        left, right = flip(0, 2, left, right)
    return v, left, right


def kak(U):
    alpha = np.angle(np.linalg.det(U)) / 4
    M = QD @ (U * np.exp(-1j * alpha)) @ Q
    m = M.T @ M
    P, off = diagonalise(m)
    if np.linalg.det(P) < 0:
        P[:, 0] *= -1
    phi = np.angle(np.diag(P.T @ m @ P))
    delta = phi / 2
    if np.cos(delta.sum()) < 0:
        delta[0] += PI
    delta[0] -= 2 * PI * np.round(delta.sum() / (2 * PI))
    O = M @ P @ np.diag(np.exp(-1j * delta))
    assert abs(O.imag).max() < 1e-10
    raw = np.array([delta[0] + delta[1], delta[1] + delta[3], delta[0] + delta[3]]) / 2
    v, left, right = to_chamber(raw, Q @ O @ QD, Q @ P.T @ QD)
    pl, A1, A2, sl = split_local(left)
    pr, B1, B2, sr = split_local(right)
    assert max(sl, sr) < 1e-10
    return dict(alpha=alpha + pl + pr, A1=A1, A2=A2, B1=B1, B2=B2, v=v,
                phi=phi, delta=delta, raw=raw, off=off)


def cnot_count(v, tol=1e-9):
    if max(abs(v)) < tol:
        return 0
    if max(abs(v - np.array([PI / 4, 0, 0]))) < tol:
        return 1
    return 2 if abs(v[2]) < tol else 3


def circuit(d):
    """Time-ordered list of (name, matrix) and the global phase."""
    a, b, c = d["v"]
    n, phase = cnot_count(d["v"]), d["alpha"]
    if n == 0:
        core = []
    elif n == 1:
        core = [("local", tensor(HAD, I2)), ("cnot", C12),
                ("local", tensor(HAD @ rot(Z, PI / 4), rot(X, PI / 4)))]
        phase -= PI / 4
    elif n == 2:
        g = (Y + Z) / np.sqrt(2)
        core = [("local", tensor(g, g)), ("cnot", C12),
                ("local", tensor(rot(X, a), rot(Z, b))), ("cnot", C12),
                ("local", tensor(g, g))]
    else:
        core = [("local", tensor(S, I2)), ("cnot", C21),
                ("local", tensor(I2, rot(Y, PI / 4 - b))), ("cnot", C12),
                ("local", tensor(rot(Z, c - PI / 4), rot(Y, a - PI / 4))),
                ("cnot", C21), ("local", tensor(I2, S.conj()))]
        phase += PI / 4
    ops = [("local", tensor(d["B1"], d["B2"]))] + core
    return ops + [("local", tensor(d["A1"], d["A2"]))], phase


def check_gate(U):
    """Residuals of the decomposition and of the compiled circuit."""
    d = kak(U)
    a, b, c = d["v"]
    assert PI / 4 + 1e-9 > a > b - 1e-9 and b > abs(c) - 1e-9
    assert a < PI / 4 - 1e-9 or c > -1e-9
    V = np.exp(1j * d["alpha"]) * tensor(d["A1"], d["A2"]) @ canonical(d["v"])
    V = V @ tensor(d["B1"], d["B2"])
    ops, phase = circuit(d)
    W = np.exp(1j * phase) * np.eye(4)
    for _, g in ops:
        W = g @ W
    used = sum(name == "cnot" for name, _ in ops)
    assert used == cnot_count(d["v"])
    r1, r2 = np.linalg.norm(V - U), np.linalg.norm(W - U)
    assert r1 < 1e-10 and r2 < 1e-8
    return d, used, r1, r2


def makhlin(U):
    M = QD @ U @ Q
    m = M.T @ M
    t, det = np.trace(m), np.linalg.det(U)
    return t**2 / (16 * det), (t**2 - np.trace(m @ m)) / (4 * det)


def cubic_coordinates(G1, G2):
    """Chamber coordinates from the invariants alone (a < pi/4)."""
    e1 = (3 - G2.real) / 2
    e2 = abs(G1) - 1 + e1
    e3 = (abs(G1) - G1.real) / 2
    roots = np.sort(np.clip(np.roots([1, -e1, e2, -e3]).real, 0, 1))[::-1]
    v = np.arcsin(np.sqrt(roots)) / 2
    v[2] *= np.sign(G1.imag)
    return v, (e1, e2, e3), roots


def best_overlap(target, n_cnot, starts):
    """Largest |tr(target^dagger V)|/4 found over circuits with n_cnot CNOTs."""
    def su2(p):
        u, w = np.cos(p[1]) * np.exp(1j * p[0]), np.sin(p[1]) * np.exp(1j * p[2])
        return np.array([[u, w], [-w.conjugate(), u.conjugate()]])

    def loss(x):
        p = x.reshape(-1, 2, 3)
        V = tensor(su2(p[0, 0]), su2(p[0, 1]))
        for q in p[1:]:
            V = tensor(su2(q[0]), su2(q[1])) @ (C12 @ V)
        return 1 - abs(np.vdot(target, V))**2 / 16

    runs = [minimize(loss, rng.uniform(-PI, PI, 6 * (n_cnot + 1)), method="BFGS").fun
            for _ in range(starts)]
    return np.sqrt(1 - min(runs))


# --- magic basis: SU(2) x SU(2) <-> SO(4), and failure for determinant -1
for _ in range(20):
    A, B = haar(2), haar(2)
    K = tensor(A / np.sqrt(np.linalg.det(A)), B / np.sqrt(np.linalg.det(B)))
    R = QD @ K @ Q
    assert abs(R.imag).max() < 1e-12 and abs(np.linalg.det(R) - 1) < 1e-12
    O = np.linalg.qr(rng.normal(size=(4, 4)))[0]
    if np.linalg.det(O) < 0:
        O[:, 0] *= -1
    assert split_local(Q @ O @ QD)[3] < 1e-12
    O[:, 0] *= -1
    assert split_local(Q @ O @ QD)[3] > 0.1

# --- the 13 mixing angles always contain a well-separating one
worst = 1.0
for _ in range(2000):
    ph = rng.uniform(-PI, PI, 4)
    mids = np.array([(ph[i] + ph[j]) / 2 for i in range(4) for j in range(i)])
    worst = min(worst, abs(np.sin(mids[:, None] - GRID)).min(axis=0).max())
assert worst >= np.sin(PI / 26) - 1e-12

# --- random gates: decomposition, circuit, invariants, cubic inversion
max_r1 = max_r2 = max_cubic = 0.0
for _ in range(150):
    U = haar(4)
    d, n, r1, r2 = check_gate(U)
    G1, G2 = makhlin(U)
    H1, H2 = makhlin(random_local() @ U @ random_local())
    assert abs(G1 - H1) < 1e-12 and abs(G2 - H2) < 1e-12
    co, si = np.prod(np.cos(2 * d["v"])), np.prod(np.sin(2 * d["v"]))
    assert abs(G1 - (co + 1j * si)**2) < 1e-11
    assert abs(G2 - np.cos(4 * d["v"]).sum()) < 1e-11
    # square roots of nearly coincident cubic roots lose digits, hence 1e-6
    max_cubic = max(max_cubic, abs(cubic_coordinates(G1, G2)[0] - d["v"]).max())
    max_r1, max_r2 = max(max_r1, r1), max(max_r2, r2)
assert max_cubic < 1e-6

# --- planted chamber points are recovered after random local dressing
for _ in range(60):
    v = np.sort(rng.uniform(0, PI / 4, 3))[::-1]
    v[2] *= rng.choice([-1, 1])
    U = np.exp(1j * rng.uniform(0, 6)) * random_local() @ canonical(v) @ random_local()
    assert abs(kak(U)["v"] - v).max() < 1e-10

# --- lower bounds: what circuits with 0, 1, 2, 3 CNOTs can reach
max_c2, max_c3 = 0.0, 0.0
for _ in range(60):
    U = random_local()
    assert check_gate(U)[1] == 0
    for k in (1, 2, 3):
        U = random_local() @ (C12 if rng.random() < 0.5 else C21) @ U
        d, n, _, _ = check_gate(U)
        assert n == k
        if k == 2:
            max_c2 = max(max_c2, abs(d["v"][2]))
            G1 = makhlin(U)[0]
            assert abs(G1.imag) < 1e-12 and G1.real > -1e-12
        if k == 3:
            max_c3 = max(max_c3, abs(d["v"][2]))
assert max_c2 < 1e-10 and max_c3 > 0.1

# --- diagonalising Re m alone fails on a two-CNOT gate
U = random_local() @ canonical([0.5, 0.2, 0.0]) @ random_local()
M = QD @ (U / np.linalg.det(U)**0.25) @ Q
off_naive = diagonalise(M.T @ M, [0.0])[1]
off_scan = diagonalise(M.T @ M)[1]
assert off_naive > 1e-2 and off_scan < 1e-12

# --- near the identity the invariant test is blind, the coordinates are not
tiny = 1e-5
U = random_local() @ canonical([tiny] * 3) @ random_local()
tiny_im = abs(np.sqrt(makhlin(U)[0]).imag)
tiny_v = kak(U)["v"]
assert tiny_im < 1e-12 and abs(tiny_v - tiny).max() < 1e-10
assert cnot_count(tiny_v) == 3


def cf(z):
    z = complex(np.round(z, 5)) + 0.0
    return f"{z.real:+.5f}{z.imag:+.5f}i"


def vec(x):
    return " ".join(f"{t:+.6f}" for t in x)


# --- worked example
coup, f1, f2 = np.array([0.6, 0.4, 0.3]), 0.5, 0.2
Hgen = sum(j * s for j, s in zip(coup, PAIR)) + f1 * tensor(Z, I2) + f2 * tensor(I2, X)
U = expm(-1j * Hgen)
d, n, r1, r2 = check_gate(U)
G1, G2 = makhlin(U)
vc, es, roots = cubic_coordinates(G1, G2)
assert n == 3 and abs(vc - d["v"]).max() < 1e-7
bare = kak(canonical(-coup))["v"]
assert abs(bare - d["v"]).max() > 0.01
a, b, c = d["v"]
dropped = tensor(d["A1"], d["A2"]) @ canonical([a, b, 0]) @ tensor(d["B1"], d["B2"])
ov_drop = abs(np.vdot(U, dropped)) / 4
assert abs(ov_drop - np.cos(c)) < 1e-12
ov_search = best_overlap(U, 2, 10)
assert abs(ov_search - np.cos(c)) < 1e-6
CS = np.diag([1, 1, 1, 1j])
ov_cs = best_overlap(CS, 1, 6)
assert ov_cs < 0.999

print("EXAMPLE U=exp(-iH); angles in rad, all else dimensionless")
print("couplings XX,YY,ZZ:", coup, " fields Z1,X2:", f1, f2)
for k in range(4):
    print(f"U row {k + 1}:", " ".join(cf(z) for z in U[k]))
print("eigenphases of m (rad):", vec(d["phi"]))
print("half phases delta, sum 0 (rad):", vec(d["delta"]))
print("raw a,b,c (rad):", vec(d["raw"]))
print("chamber a,b,c (rad):", vec(d["v"]))
print("chamber a,b,c (units of pi):", vec(d["v"] / PI))
print("a,b,c without the fields (rad):", vec(bare))
print("G1:", cf(G1), f" G2: {G2.real:+.6f}")
print("cubic e1,e2,e3:", vec(es))
print("cubic roots sin^2(2a),sin^2(2b),sin^2(2c):", vec(roots))
print("a,b,c from cubic (rad):", vec(vc))
print(f"global phase alpha (rad): {d['alpha']:+.6f}")
for name in ("A1", "A2", "B1", "B2"):
    print(f"{name} (11,12,21,22):", " ".join(cf(z) for z in d[name].ravel()))
print("CNOT count of example:", n)
print("circuit theta,phi,lambda (rad):", vec([c - PI / 4, a - PI / 4, PI / 4 - b]))
print(f"residual norm: KAK {r1:.1e}, circuit {r2:.1e}")
print(f"overlap with c dropped: {ov_drop:.8f}; cos c: {np.cos(c):.8f}")
print(f"best overlap found, 2 CNOTs, 10 starts: {ov_search:.8f}")
print(f"best overlap found, controlled-S, 1 CNOT, 6 starts: {ov_cs:.6f}")

# --- standard gates, each with its analytic coordinates in units of pi/8
omega = np.array([[1j**(j * k) for k in range(4)] for j in range(4)]) / 2
SWAP = C21 @ C12 @ C21
iswap = np.array([[1, 0, 0, 0], [0, 0, 1j, 0], [0, 1j, 0, 0], [0, 0, 0, 1]])
rootswap = (1 + 1j) / 2 * np.eye(4) + (1 - 1j) / 2 * SWAP
assert np.allclose(rootswap @ rootswap, SWAP)
gates = [("identity", np.eye(4, dtype=complex), 0, (0, 0, 0)),
         ("CNOT", C12, 1, (2, 0, 0)),
         ("CZ", np.diag([1, 1, 1, -1]).astype(complex), 1, (2, 0, 0)),
         ("controlled-S", CS, 2, (1, 0, 0)),
         ("iSWAP", iswap, 2, (2, 2, 0)),
         ("sqrt(SWAP)", rootswap, 3, (1, 1, -1)),
         ("inverse sqrt(SWAP)", rootswap.conj().T, 3, (1, 1, 1)),
         ("SWAP", SWAP, 3, (2, 2, 2)),
         ("Fourier(4)", omega, 3, (2, 2, 1))]
print("GATE: a,b,c (units of pi) | G1 | G2 | CNOTs")
for name, gate, expected, eighths in gates:
    dg, used, _, _ = check_gate(gate)
    g1, g2 = makhlin(gate)
    assert used == expected
    assert abs(dg["v"] - np.array(eighths) * PI / 8).max() < 1e-9
    coords = " ".join(f"{x:.4f}" for x in np.round(dg["v"] / PI, 10) + 0.0)
    print(f"{name}: {coords} | {cf(g1)} | {g2.real:+.4f} | {used}")

print("NUMERICAL BEHAVIOUR")
print(f"150 random gates, max residual: KAK {max_r1:.1e}, circuit {max_r2:.1e}")
print(f"150 random gates, max cubic-KAK difference (rad): {max_cubic:.1e}")
print(f"60 random 2-CNOT circuits, max |c| (rad): {max_c2:.1e}")
print(f"60 random 3-CNOT circuits, max |c| (rad): {max_c3:.4f}")
print(f"off-diagonal of m: Re m only {off_naive:.3f}, 13 angles {off_scan:.1e}")
print(f"separation factor: bound {np.sin(PI / 26):.4f}, worst sampled {worst:.4f}")
print(f"a=b=c={tiny:.0e} rad: |Im sqrt(G1)| {tiny_im:.1e}, found c {tiny_v[2]:.6e} rad")
print("ALL CHECKS PASSED")
```

Running it gives:

```
EXAMPLE U=exp(-iH); angles in rad, all else dimensionless
couplings XX,YY,ZZ: [0.6 0.4 0.3]  fields Z1,X2: 0.5 0.2
U row 1: +0.66542-0.69801i -0.09002-0.13422i -0.10296+0.00593i -0.05588-0.17355i
U row 2: -0.09002-0.13422i +0.52378-0.24726i +0.23606-0.75612i -0.10308-0.01843i
U row 3: -0.10296+0.00593i +0.23606-0.75612i +0.28769+0.50399i +0.08161-0.13599i
U row 4: -0.05588-0.17355i -0.10308-0.01843i +0.08161-0.13599i +0.94496+0.19412i
eigenphases of m (rad): -1.270026 -0.984398 -0.204692 +2.459116
half phases delta, sum 0 (rad): -0.635013 -0.492199 -0.102346 +1.229558
raw a,b,c (rad): -0.563606 +0.368680 +0.297273
chamber a,b,c (rad): +0.563606 +0.368680 -0.297273
chamber a,b,c (units of pi): +0.179401 +0.117354 -0.094625
a,b,c without the fields (rad): +0.600000 +0.400000 -0.300000
G1: -0.04644-0.17904i  G2: -0.163175
cubic e1,e2,e3: +1.581588 +0.766554 +0.115702
cubic roots sin^2(2a),sin^2(2b),sin^2(2c): +0.815805 +0.452035 +0.313748
a,b,c from cubic (rad): +0.563606 +0.368680 -0.297273
global phase alpha (rad): -3.141593
A1 (11,12,21,22): -0.01257-0.01046i +0.30656+0.95171i -0.30656+0.95171i -0.01257+0.01046i
A2 (11,12,21,22): -0.02564-0.10930i -0.99210-0.05600i +0.99210-0.05600i -0.02564+0.10930i
B1 (11,12,21,22): -0.01257-0.01046i -0.30656+0.95171i +0.30656+0.95171i -0.01257+0.01046i
B2 (11,12,21,22): -0.02564-0.10930i +0.99210-0.05600i -0.99210-0.05600i -0.02564+0.10930i
CNOT count of example: 3
circuit theta,phi,lambda (rad): -1.082671 -0.221792 +0.416719
residual norm: KAK 6.0e-16, circuit 5.7e-16
overlap with c dropped: 0.95613896; cos c: 0.95613896
best overlap found, 2 CNOTs, 10 starts: 0.95613896
best overlap found, controlled-S, 1 CNOT, 6 starts: 0.923880
GATE: a,b,c (units of pi) | G1 | G2 | CNOTs
identity: 0.0000 0.0000 0.0000 | +1.00000+0.00000i | +3.0000 | 0
CNOT: 0.2500 0.0000 0.0000 | +0.00000+0.00000i | +1.0000 | 1
CZ: 0.2500 0.0000 0.0000 | +0.00000+0.00000i | +1.0000 | 1
controlled-S: 0.1250 0.0000 0.0000 | +0.50000+0.00000i | +2.0000 | 2
iSWAP: 0.2500 0.2500 0.0000 | +0.00000+0.00000i | -1.0000 | 2
sqrt(SWAP): 0.1250 0.1250 -0.1250 | +0.00000-0.25000i | +0.0000 | 3
inverse sqrt(SWAP): 0.1250 0.1250 0.1250 | +0.00000+0.25000i | -0.0000 | 3
SWAP: 0.2500 0.2500 0.2500 | -1.00000+0.00000i | -3.0000 | 3
Fourier(4): 0.2500 0.2500 0.1250 | -0.50000+0.00000i | -2.0000 | 3
NUMERICAL BEHAVIOUR
150 random gates, max residual: KAK 1.8e-15, circuit 1.8e-15
150 random gates, max cubic-KAK difference (rad): 8.7e-13
60 random 2-CNOT circuits, max |c| (rad): 1.1e-16
60 random 3-CNOT circuits, max |c| (rad): 0.3857
off-diagonal of m: Re m only 0.935, 13 angles 1.2e-15
separation factor: bound 0.1205, worst sampled 0.2440
a=b=c=1e-05 rad: |Im sqrt(G1)| 7.9e-15, found c 1.000000e-05 rad
ALL CHECKS PASSED
```
